# Where thermionic emission overtakes direct tunnelling in high-permittivity films: test program

```python
# Result under test: at fixed equivalent oxide thickness (EOT), small voltage and
# a flat barrier, the tunnelling exponent 2*kappa*t equals the thermionic exponent
# phi/kT at permittivity
#     k_star = 3.9*hbar*sqrt(phi) / (2*sqrt(2*m)*kT*EOT).
# phi: barrier above the Fermi level (eV); m: insulator mass (free-electron masses);
# t = EOT*k/3.9: film thickness (nm); W: normal energy from the Fermi level (eV).
# "Cold" current flows at W < phi/2, "hot" current at W > phi/2.
# Once the voltage reaches phi, no gap in energy separates the two, and the k at
# which they are equal depends on this choice of dividing energy.
import numpy as np
from scipy import constants as sc
from scipy.integrate import quad, trapezoid
from scipy.optimize import brentq
from scipy.special import expit

PHI, MASS, EOT, K_REF, TEMP = 1.0, 0.2, 1.0, 3.9, 300.0
KB = sc.k / sc.e
KT = KB * TEMP
ROOT = np.sqrt(2 * sc.m_e * sc.e) / sc.hbar * 1e-9      # 1/(nm sqrt(eV))
COUL = sc.e / (4 * np.pi * sc.epsilon_0) * 1e9          # eV nm
K_FILM, EPS_OPT, MOBILITY = 100.0, 5.0, 5.0             # rough SrTiO3 film values
DEPTH = 5.0                                           # electrode band depth, eV


def k_star(phi=PHI, mass=MASS, temp=TEMP, eot=EOT):
    return K_REF * np.sqrt(phi) / (2 * ROOT * np.sqrt(mass) * KB * temp * eot)


def wkb(W, t, volt):
    """Semiclassical transmission of a flat or linearly tilted barrier."""
    u = np.maximum(PHI - W, 0.0)
    if volt == 0:
        action = t * np.sqrt(u)
    else:
        action = t * 2 / (3 * volt) * (u**1.5 - np.maximum(u - volt, 0)**1.5)
    return np.exp(-2 * ROOT * np.sqrt(MASS) * action)


def wave(W, t, volt=0):
    """Transmission from matching waves at both faces of a flat barrier."""
    q = ROOT * np.sqrt(MASS * (W - PHI) + 1e-12 + 0j)
    v = ROOT * np.sqrt(W + DEPTH)                    # electrode mass 1
    c, s = np.cos(q * t), np.sin(q * t)
    m12, m21 = MASS * s / q, -q * s / MASS
    return 4 / np.abs(2 * c + 1j * (m21 / v - v * m12))**2


def supply(W, volt, kT):
    if volt == 0:
        return expit(-W / kT)
    return kT * (np.logaddexp(0, -W / kT) - np.logaddexp(0, -(W + volt) / kT))


def flow(lo, hi, t, volt=0, kT=KT, trans=wkb):
    """Energy integral; points crowd quadratically towards the barrier top,
    where the transmission varies as exp(-const*sqrt(PHI - W))."""
    s = np.linspace(0, 1, 6001)
    if lo == PHI:
        W = lo + (hi - lo) * s**2
    elif hi == PHI:
        W = hi - (hi - lo) * (1 - s)**2
    else:
        W = lo + (hi - lo) * s
    return trapezoid(trans(W, t, volt) * supply(W, volt, kT), W)


def cold_hot(t, volt=0, kT=KT, trans=wkb):
    cold = flow(-1.2, PHI / 2, t, volt, kT, trans)
    hot = (flow(PHI / 2, PHI, t, volt, kT, trans)
           + flow(PHI, PHI + 40 * kT, t, volt, kT, trans))
    return cold, hot


def crossing(volt=0, trans=wkb):
    def gap(t):
        cold, hot = cold_hot(t, volt, KT, trans)
        return np.log(cold / hot)
    return K_REF * brentq(gap, 3, 30) / EOT


kappa = ROOT * np.sqrt(MASS * PHI)
k0 = k_star()
t0 = EOT * k0 / K_REF

# Decay rate from wave matching, compared with twice kappa
decay = float(np.log(wave(0.0, 8.0) / wave(0.0, 9.0)))
assert abs(decay / (2 * kappa) - 1) < 1e-6


# Thermionic current from a sum over wavevectors of the moving electrons
def thermal(temp, mass=MASS):
    m, e = mass * sc.m_e, sc.k * temp
    kth = np.sqrt(2 * m * e) / sc.hbar
    boltz = np.exp(-PHI / (KB * temp))
    flux = quad(lambda x: x**3 * np.exp(-x * x), 0, 12)[0]
    number = quad(lambda x: x**2 * np.exp(-x * x), 0, 12)[0]
    J = sc.e * 2 / (8 * np.pi**3) * np.pi * sc.hbar / m * kth**4 * flux * boltz
    n = 2 / (8 * np.pi**3) * 4 * np.pi * kth**3 * number * boltz
    return J, n


J_sum, n_sum = thermal(TEMP)
m_si, e_si = MASS * sc.m_e, sc.k * TEMP
J_th = (sc.e * m_si * e_si**2 / (2 * np.pi**2 * sc.hbar**3)
        * np.exp(-PHI / KT))
v_R = np.sqrt(e_si / (2 * np.pi * m_si))
assert abs(J_sum / J_th - 1) < 1e-7
assert abs(J_sum / (sc.e * n_sum) / v_R - 1) < 1e-7

# Crossing from the two computed slopes: thickness decay and thermal activation
Ta, Tb = 295.0, 305.0
activation = (np.log(thermal(Tb)[0] / Tb**2) - np.log(thermal(Ta)[0] / Ta**2)) \
    / (1 / (KB * Ta) - 1 / (KB * Tb))
k_slopes = K_REF * activation / (KT * decay * EOT)
assert abs(k_slopes / k0 - 1) < 1e-5
assert abs(k0 - 33) < 0.5

# In a flat barrier no intermediate energy beats both ends
W = np.linspace(0, PHI, 2001)
combined = W / KT - np.log(wkb(W, t0, 0))
assert combined.min() > PHI / KT - 1e-6
assert combined[1000] > PHI / KT + 5

# Cold/hot ratio at equal exponents tends to pi when phi/kT is large
cold, hot = cold_hot(t0)
ratio = cold / hot
kT_low = PHI / 400
t_low = PHI / kT_low / (2 * kappa)
c_low, h_low = cold_hot(t_low, 0, kT_low)
assert abs(ratio / np.pi - 1) < 0.08
assert abs(c_low / h_low / np.pi - 1) < 0.01
# Away from equal exponents, against pi*kT/sin(pi*b*kT); this is the leading
# order in kT/phi, so it is tested at the low temperature
t_thin = 0.6 * t_low
b = kappa * t_thin / PHI
near_fermi = flow(-1.2, PHI / 2, t_thin, 0, kT_low) * np.exp(2 * kappa * t_thin)
assert abs(near_fermi / (np.pi * kT_low / np.sin(np.pi * b * kT_low)) - 1) < 0.01

# Tilted-barrier action against direct quadrature
for volt in (0.3, 1.0):
    end = min(1.0, 0.8 / volt)
    act = quad(lambda s: np.sqrt(max(0.8 - volt * s, 0)), 0, end)[0] * 5
    assert abs(-np.log(wkb(0.2, 5.0, volt))
               / (2 * ROOT * np.sqrt(MASS) * act) - 1) < 1e-6

k_flat, k_wave = crossing(), crossing(trans=wave)
bias = {v: crossing(v) for v in (0.1, 0.3, 1.0)}
assert k0 < k_flat < k_wave and bias[1.0] > bias[0.3] > k_flat

# Image forces between two metal plates: sum over images, scaled by 1/t
s = (np.arange(1000) + 0.5) / 1000
n = np.arange(1, 801)[:, None]


def image_sum(x):
    return 1 / (4 * x) + 0.5 * np.sum(n / (n**2 - x**2) - 1 / n, axis=0)


g = image_sum(s)
assert abs(image_sum(np.array([0.5]))[0] - np.log(2)) < 1e-5


def image_gap(t):
    scale = COUL / (EPS_OPT * t)
    barrier = np.maximum(PHI - scale * g, 0)
    tunnel = 2 * ROOT * np.sqrt(MASS) * t * np.mean(np.sqrt(barrier))
    return tunnel - (PHI - scale * np.log(2)) / KT


k_image = K_REF * brentq(image_gap, 3, 30) / EOT
mid_lowering = COUL * np.log(2) / (EPS_OPT * t0)

# Scattering factor 1/(1+v_R*t/D), tested on a slab of partly reflecting planes
N, r = 60, 0.2
A, rhs = np.zeros((2 * N + 2, 2 * N + 2)), np.zeros(2 * N + 2)
A[0, 0], rhs[0], A[1, 2 * N + 1] = 1, 1, 1
for i in range(N):
    R0, R1, L0, L1 = i, i + 1, N + 1 + i, N + 2 + i
    A[2 + 2 * i, [R1, R0, L1]] = [1, -(1 - r), -r]
    A[3 + 2 * i, [L0, R0, L1]] = [1, -r, -(1 - r)]
passed = np.linalg.solve(A, rhs)[N]
D_walk = 0.5 + np.sum((1 - 2 * r)**np.arange(1, 200))  # velocity correlations
assert abs(passed * (1 + 0.5 * N / D_walk) - 1) < 1e-9

D = MOBILITY * KT                                     # cm2/s
v_cm = v_R * 100


def slow(t):
    return 1 + v_cm * t * 1e-7 / D


k_scatter = K_REF / EOT * brentq(
    lambda t: 2 * kappa * t - PHI / KT - np.log(slow(t)), 3, 30)

# SrTiO3 film: field effects at 1 V
t_film = EOT * K_FILM / K_REF
F = 1.0 / t_film                                      # V/nm
schottky = np.sqrt(COUL * F / EPS_OPT)
x = np.linspace(0.05, 20, 200001)
assert abs(np.min(COUL / (4 * EPS_OPT * x) + F * x) / schottky - 1) < 1e-5
film_cold, film_hot = cold_hot(t_film, 1.0)
over_top = flow(PHI, PHI + 40 * KT, t_film, 1.0)
assert film_hot > film_cold


def current(k, volt):
    """Current density in A/cm2, no image force and no scattering."""
    return J_th * 1e-4 * sum(cold_hot(EOT * k / K_REF, volt)) \
        / (KT**2 * np.exp(-PHI / KT))


print(f"barrier {PHI:.1f} eV, mass {MASS:.1f} m0, EOT {EOT:.1f} nm, T {TEMP:.0f} K")
print(f"reference permittivity {K_REF:.1f}")
print(f"thermal energy kT = {KT:.5f} eV")
print(f"decay constant kappa = {kappa:.3f} 1/nm")
print(f"tunnelling exponent per thickness = {2*kappa:.3f} 1/nm")
print(f"thermionic exponent phi/kT = {PHI/KT:.2f}")
print(f"crossing thickness t* = {t0:.2f} nm")
print(f"crossing permittivity k* = {k0:.2f}")
print(f"k* from computed slopes = {k_slopes:.2f}")
print(f"combined exponent at W = phi/2: {combined[1000]:.2f}")
print(f"cold/hot current ratio at k* = {ratio:.2f}")
print(f"same ratio for phi/kT = 400: {c_low/h_low:.3f}")
print(f"equal-current k, semiclassical = {k_flat:.1f}")
print(f"equal-current k, wave matching = {k_wave:.1f}")
print(f"electrode band depth in wave matching = {DEPTH:.1f} eV")
for volt, value in bias.items():
    print(f"k with half the current above half barrier height at {volt:.1f} V = {value:.1f}")
print(f"image lowering at mid-film, t*: {mid_lowering:.3f} eV")
print(f"k* with image forces = {k_image:.1f}")
print(f"k* at 358 K = {k_star(temp=358):.1f}")
print(f"k* for mass 1.0 m0 = {k_star(mass=1.0):.1f}")
for phi in (0.5, 1.5):
    print(f"k* for barrier {phi:.1f} eV = {k_star(phi=phi):.1f}")
print(f"one-way thermal velocity v_R = {v_cm:.2e} cm/s")
print(f"diffusion coefficient D = {D:.3f} cm2/s")
print(f"scattering reduction at t* = {slow(t0):.0f} times")
print(f"k* with scattering = {k_scatter:.1f}")
print(f"leakage fall per unit k below k* = "
      f"{2*kappa*EOT/K_REF/np.log(10):.3f} decades")
print(f"leakage rise per 0.1 eV lost above k* = {0.1/KT/np.log(10):.2f} decades")
print(f"SrTiO3 film: k {K_FILM:.0f}, optical permittivity {EPS_OPT:.0f}")
print(f"SrTiO3 film: mobility {MOBILITY:.0f} cm2/Vs")
print(f"film thickness = {t_film:.1f} nm")
print(f"film tunnelling exponent = {2*kappa*t_film:.1f}")
print(f"thermionic current density = {J_th*1e-4:.2e} A/cm2")
print(f"field at 1 V: film {F*10:.2f} MV/cm, at t* {10/t0:.2f} MV/cm")
print(f"film image lowering at 1 V = {schottky:.3f} eV")
print(f"its increase of over-barrier emission alone = {np.exp(schottky/KT):.0f} times")
print(f"film total/over-barrier current at 1 V = "
      f"{(film_cold+film_hot)/over_top:.2f}")
print(f"film cold/hot current at 1 V = {film_cold/film_hot:.1e}")
for k in (20, 33, 50, 100):
    print(f"k {k}: J(0.1 V) = {current(k, 0.1):.2e}, "
          f"J(1 V) = {current(k, 1.0):.2e} A/cm2")
print("finished without a failed check")
```

Output:

```
barrier 1.0 eV, mass 0.2 m0, EOT 1.0 nm, T 300 K
reference permittivity 3.9
thermal energy kT = 0.02585 eV
decay constant kappa = 2.291 1/nm
tunnelling exponent per thickness = 4.582 1/nm
thermionic exponent phi/kT = 38.68
crossing thickness t* = 8.44 nm
crossing permittivity k* = 32.92
k* from computed slopes = 32.92
combined exponent at W = phi/2: 46.69
cold/hot current ratio at k* = 3.05
same ratio for phi/kT = 400: 3.135
equal-current k, semiclassical = 33.9
equal-current k, wave matching = 36.3
electrode band depth in wave matching = 5.0 eV
k with half the current above half barrier height at 0.1 V = 34.4
k with half the current above half barrier height at 0.3 V = 34.8
k with half the current above half barrier height at 1.0 V = 47.0
image lowering at mid-film, t*: 0.024 eV
k* with image forces = 34.0
k* at 358 K = 27.6
k* for mass 1.0 m0 = 14.7
k* for barrier 0.5 eV = 23.3
k* for barrier 1.5 eV = 40.3
one-way thermal velocity v_R = 6.02e+06 cm/s
diffusion coefficient D = 0.129 cm2/s
scattering reduction at t* = 40 times
k* with scattering = 36.1
leakage fall per unit k below k* = 0.510 decades
leakage rise per 0.1 eV lost above k* = 1.68 decades
SrTiO3 film: k 100, optical permittivity 5
SrTiO3 film: mobility 5 cm2/Vs
film thickness = 25.6 nm
film tunnelling exponent = 117.5
thermionic current density = 3.43e-11 A/cm2
field at 1 V: film 0.39 MV/cm, at t* 1.18 MV/cm
film image lowering at 1 V = 0.106 eV
its increase of over-barrier emission alone = 60 times
film total/over-barrier current at 1 V = 28.79
film cold/hot current at 1 V = 6.9e-06
k 20: J(0.1 V) = 2.21e-03, J(1 V) = 2.46e+00 A/cm2
k 33: J(0.1 V) = 5.63e-10, J(1 V) = 1.58e-04 A/cm2
k 50: J(0.1 V) = 7.25e-11, J(1 V) = 1.33e-07 A/cm2
k 100: J(0.1 V) = 5.30e-11, J(1 V) = 9.89e-10 A/cm2
finished without a failed check
```
